# Cross-validated linear memory capacity of a simulated spin-torque reservoir

## The decision

A spin-torque oscillator is to serve as a reservoir: each input is held for 1 ns while the oscillator state is sampled at $N$ times, called virtual nodes. Should the electronics take 10 samples per input, or 40? A least-squares fit scored on its own 400 rows gives an average memory capacity of 2.25 for 10 nodes and 3.71 for 40, which seems to justify the faster sampling. In the model below the genuine capacities are 1.76 and 1.78. Nearly all of the apparent gain is regression overfitting.

The scheme needs three things: a physical model with a known capacity, a score whose bias has a known sign, and a null test showing what the regression produces when there is no memory.

## The oscillator as a scalar equation

Take a uniformly magnetized free layer with unit magnetization $\mathbf m$, and let $m=m_z$. The layer has an easy plane, so its field is $\mathbf B=-B_M m\,\hat z$; the polarizer points along $\hat z$. With $\gamma>0$ and spin-torque field $B_s$, the Gilbert equation is

$$\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad \mathbf T=-\gamma\,\mathbf m\times\mathbf B+\gamma B_s\,\mathbf m\times(\hat z\times\mathbf m).$$

Cross it with $\mathbf m$. Since $\mathbf m\cdot\dot{\mathbf m}=0$, $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$, so $\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf T-\alpha\dot{\mathbf m}$. Substitution gives

$$(1+\alpha^2)\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\mathbf T.$$

Now take the $z$ component. The precession term in $\mathbf T$ has none, and $\mathbf m\times(\hat z\times\mathbf m)=\hat z-m\mathbf m$ contributes $1-m^2$. In $\mathbf m\times\mathbf T$, the field part gives $-\gamma[m(\mathbf m\cdot\mathbf B)-B_z]=-\gamma B_M m(1-m^2)$; the spin-torque part is along $\mathbf m\times\hat z$ and gives nothing. Hence

$$\dot m=\lambda(1-m^2)(q-m),\qquad \lambda=\frac{\alpha\gamma B_M}{1+\alpha^2},\quad q=\frac{B_s}{\alpha B_M}.$$

The voltage sets $q$, and $m$ relaxes towards it. Integrating both equations through three 1 ns holds, $u=0.9,-0.8,0.3$, from $m=0.2$ with the parameters below gave values of $m$ differing by at most $2\times10^{-10}$.

At temperature $T$, add a white random field with correlation $2\alpha k_BT/(\gamma M_sV)\,\delta(t-t')$ per component, where $V$ is the layer volume. Its effect on $\mathbf m$ is $\gamma[-\mathbf m\times\mathbf b-\alpha\mathbf m\times(\mathbf m\times\mathbf b)]/(1+\alpha^2)$. This is isotropic in the tangent plane, with variance rate per direction

$$\frac{\gamma^2(1+\alpha^2)}{(1+\alpha^2)^2}\,\frac{2\alpha k_BT}{\gamma M_sV}=2D,\qquad D=\frac{\alpha\gamma k_BT}{(1+\alpha^2)M_sV}.$$

The projection of $\hat z$ on the tangent plane has length $\sqrt{1-m^2}$, and diffusion on a sphere gives $m$ the drift $D\nabla^2m=-2Dm$. The Itô equation is therefore

$$dm=[\lambda(1-m^2)(q-m)-2Dm]\,dt+\sqrt{2D(1-m^2)}\,dW.$$

At constant $q$, zero probability flux requires the drift times the density $\rho$ to equal $\frac{d}{dm}[D(1-m^2)\rho]$. The terms $-2Dm\rho$ cancel, leaving $\rho'/\rho=(\lambda/D)(q-m)$. This is a Gaussian about $q$, truncated at $\pm1$. When truncation is negligible its variance is

$$v=D/\lambda=k_BT/(M_sVB_M).$$

## What memory the physics allows

Let $q_n=q_0(1+\varepsilon u_n)$, with independent $u_n$ uniform on $[-1,1]$, so $\sigma_u^2=1/3$. For small deviations $x=m-q_0$,

$$\dot x=-\Gamma(x-s_n)+\text{noise},\qquad \Gamma=\lambda(1-q_0^2),\quad s_n=q_0\varepsilon u_n.$$

The thermal variance stays $D(1-q_0^2)/\Gamma=v$. Let $T_h$ be the hold time, $b=e^{-\Gamma T_h/N}$ and $a=b^N$. At the start of a hold, $x=h+z$, where $z$ is thermal and

$$h_n=(1-a)\sum_{k\ge1}a^{k-1}s_{n-k}.$$

With $S=(q_0\varepsilon)^2\sigma_u^2$, summing the geometric series of variances gives

$$S_h=S\frac{(1-a)^2}{1-a^2}=S\frac{1-a}{1+a}.$$

The node values obey $y_{j+1}=by_j+(1-b)s+\xi_{j+1}$, with independent $\xi$ of variance $v(1-b^2)$. Replace $y_1,\dots,y_N$ by $y_1$ and $d_j=y_{j+1}-by_j$. This linear change is invertible, so no information is lost. The $d_j=(1-b)s+\xi_{j+1}$ are equivalent measurements of $s$; their mutual differences are uncorrelated with every input, with their mean and with $y_1$, so a linear readout needs just two channels:

$$A=\frac{\bar d}{1-b}=s+e_A,\qquad B=y_1=bh+(1-b)s+e_B.$$

Their noises are independent. The first has variance

$$R=\frac{v(1-b^2)}{(N-1)(1-b)^2}=\frac{v(1+b)}{(N-1)(1-b)},$$

and the second, $e_B=bz+\xi_1$, has $b^2v+(1-b^2)v=v$.

For delay $k$, the target is $y=u_{n-k}$ and the prediction $\hat y=\mathbf w\cdot\mathbf x$. Define

$$C_k=\max_{\mathbf w}\frac{E[2y\hat y-\hat y^2]}{\sigma_u^2}.$$

Let $\Sigma$ be the covariance of $(A,B)$ and $\mathbf c_k$ their covariance with $u_{n-k}$. The numerator is $2\mathbf w\cdot\mathbf c_k-\mathbf w^T\Sigma\mathbf w$, maximal at $\mathbf w=\Sigma^{-1}\mathbf c_k$, so $C_k=\mathbf c_k^T\Sigma^{-1}\mathbf c_k/\sigma_u^2$. The inputs are independent, so their contributions $\mathbf c_k\mathbf c_k^T/\sigma_u^2$ add up to the signal covariance $\Sigma_s$. With $\Sigma=\Sigma_s+\Sigma_n$ and $\Sigma_n=\mathrm{diag}(R,v)$,

$$\mathrm{MC}=\sum_{k\ge0}C_k=\mathrm{tr}(\Sigma^{-1}\Sigma_s)=2-\mathrm{tr}(\Sigma^{-1}\Sigma_n)<2.$$

The ceiling of two holds for every $N\ge2$ in the linearized oscillator. One unit belongs to the present input, which is included here as $k=0$, and one to the stored state. For $k\ge1$ only $B$ responds, through $h$, so $C_k\propto a^{2(k-1)}$.

For dense sampling, $N\to\infty$, $b\to1$ and $R\to2v/(\Gamma T_h)$. The channels decouple:

$$\mathrm{MC}_\infty=\frac{S}{S+2v/(\Gamma T_h)}+\frac{S_h}{S_h+v}.$$

Short holds send both terms to zero. Long holds raise this dense-sampling sum to $1+S/(S+v)$, but then $a\to0$ and the past is remembered for one delay only. The limit requires $\Gamma T_h/N\ll1$: at fixed $N$ the total peaks and then falls back towards 1, because the stored state decays before the first sample is taken. A large total therefore does not imply a long memory.

## A score with a known sign of bias

For $M$ rows, use

$$G_M(\mathbf w)=\frac1{M\sigma_u^2}\sum_i(2y_i\hat y_i-\hat y_i^2)=\frac1{M\sigma_u^2}\sum_i\left[y_i^2-(y_i-\hat y_i)^2\right].$$

Maximizing it is ordinary least squares, because $y_i^2$ does not depend on $\mathbf w$. A zero prediction scores zero in every sample.

Let $G(\mathbf w)=E[G_M(\mathbf w)]$, with maximum $C_k$ at $\mathbf w^*$. On the fitted rows, $\max_{\mathbf w}G_M(\mathbf w)\ge G_M(\mathbf w^*)$, whose expectation is $C_k$. For weights $\hat{\mathbf w}$ obtained from other, independent records, the expected test score at given $\hat{\mathbf w}$ is $G(\hat{\mathbf w})\le C_k$. Thus

$$E[\text{in-sample}]\ge C_k\ge E[\text{held-out}].$$

The right-hand bound holds for any training rule, including a ridge penalty selected within the training records. It concerns averages: one data set can score above the true capacity. Clipping negative scores at zero destroys the bound, since it keeps upward fluctuations and discards downward ones.

To find the overfitting floor, replace the target by fresh inputs independent of the feature matrix $X$, which has $p=N+1$ independent columns including the constant. In-sample, $\hat{\mathbf y}=H\mathbf y$ with $H$ a projector of rank $p$. Then $2\mathbf y^TH\mathbf y-\mathbf y^TH^TH\mathbf y=\mathbf y^TH\mathbf y$, with expectation $\sigma_u^2p$. The false capacity per delay is

$$f_{\rm in}=p/M.$$

On held-out rows, $\hat{\mathbf y}=X_{\rm te}X_{\rm tr}^+\mathbf y_{\rm tr}$. The cross term averages to zero, while the squared prediction remains:

$$-f_{\rm cv}=-\frac1M\sum_{\rm folds}\|X_{\rm te}X_{\rm tr}^+\|_F^2.$$

With genuine memory, write $y=\mathbf w^*\cdot\mathbf x+e$. If the residual $e$, of variance $(1-C_k)\sigma_u^2$, is treated as independent of the features and between rows, the same algebra gives approximately

$$C_k+(1-C_k)f_{\rm in}\quad\text{and}\quad C_k-(1-C_k)f_{\rm cv}.$$

Overfitting acts on the part of the target that is not remembered, so long delays contribute most of it.

## Algorithm

```
simulate independent records; discard W inputs of each
features = [1, (m_j - q0)/(q0*eps)], j = 1..N
targets  = u[n-k], k = 0..K, plus surrogate inputs
for each outer fold of whole records:
    for each inner fold of the training records:
        fit all ridge penalties; score validation records
    for each target:
        choose the best penalty, or zero prediction
        refit on all training records
        add the held-out score, without clipping
divide by the number of rows; sum over delays
```

Records are the unit of splitting because rows of one record share inputs and state. Shuffling rows between folds removes the independence used in the proof. A single long run can be cut into records if the discarded gaps cover both the longest delay and the decay of the state.

**Cost.** Simulation takes one scalar update per record and time step, and records can be advanced together. Each fit needs about $Mp^2$ operations for the matrix $X^TX$ and $p^3$ for its eigendecomposition, which then serves all penalties and delays. Five outer and four inner folds require 25 decompositions.

**Stability.** The scalar equation has no precession to resolve. Here the step is 12.5 ps, so $\lambda\,dt\approx0.011$. Neighbouring nodes are nearly collinear, and small eigenvalues of $X^TX$ amplify noise in the weights; the penalty limits this. The penalties are $M_{\rm fit}$ times nine logarithmically spaced values from $10^{-5}$ to 10, where $M_{\rm fit}$ is the number of fitted rows.

## Worked example

The disk has diameter 100 nm, thickness 2 nm, $M_s=1000$ kA/m, $B_M=0.5$ T and $\alpha=0.01$, at 300 K. The drive has $q_0=0.5$, $\varepsilon=0.4$ and $T_h=1$ ns. Then $\lambda=0.880$ ns$^{-1}$ and

$$\Gamma=0.880(1-0.25)=0.660\ \mathrm{ns}^{-1},\quad a=e^{-0.660}=0.517.$$

The drive variance is $S=(0.2)^2/3=0.0133$ and the thermal variance $v=5.27\times10^{-4}$. An ensemble of 3000 three-dimensional spins, started at $m=q_0$ and followed for 4 ns, gave $5.22\times10^{-4}$, within its sampling error of about 2.6%.

For dense sampling, $2v/(\Gamma T_h)=0.00160$ and $S_h=0.0133\times0.483/1.517=0.00425$, so

$$\mathrm{MC}_\infty=\frac{0.0133}{0.0149}+\frac{0.00425}{0.00478}\approx0.89+0.89=1.78.$$

The two-channel formula gives 1.57, 1.76 and 1.78 for 2, 10 and 40 nodes. Simulations with $\varepsilon=0.04$ and $D$ reduced a hundredfold, which keeps the signal-to-noise ratio, agree within 0.01. At the working drive, a reference from 120,000 rows also gives 1.57, 1.76 and 1.78, each uncertain by about 0.01 from run to run, while the differences between node counts are steadier: nonlinearity changes the linear capacity by no more than about 0.01 here.

Small data sets have 10 records of 40 rows, with $W=K=20$. Averages over 50 sets are:

| $N$ | in-sample | plain CV | nested ridge |
|---|---:|---:|---:|
| 2 | 1.68 | 1.37 | 1.47 |
| 10 | 2.25 | 1.05 | 1.62 |
| 40 | 3.71 | −1.10 | 1.64 |

Plain CV means cross-validated least squares without a penalty. Standard errors of these means are at most 0.03.

For 40 nodes, $f_{\rm in}=41/400=0.1025$, or 2.15 over 21 delays; surrogate inputs gave 2.18. The residual formula predicts an in-sample total of $1.775+(21-1.775)\times0.1025=3.75$, close to the observed 3.71. For plain CV, the null formula totals $-3.10$, so $f_{\rm cv}=0.1476$ and the prediction is $1.775-19.225\times0.1476=-1.06$, against $-1.10$. The negative total comes mainly from the cost of fitting 41 weights to forgotten inputs; it is not a negative memory.

Nested ridge removes most of this cost. Its remaining deficit is $1.775-1.640=0.135$, and its surrogate total is $-0.10$ rather than zero, because a penalty chosen on noise sometimes admits a useless prediction. At delay 3 the reference is 0.048, the in-sample score 0.151 and the nested score 0.036. Over delays 10 to 20 the in-sample mean is 0.101 per delay, essentially $f_{\rm in}$, while the nested mean is $-0.004$.

For this drive, hold and noise, going from 2 to 10 nodes adds 0.19 of genuine capacity, and going from 10 to 40 adds 0.02. If linear memory is the aim, the faster sampling is hard to justify, provided the readout returns $m$ itself and its noise is small or its bandwidth is matched to the sampling rate. Individual nested estimates for 40 nodes scatter by 0.10, so a single estimate from 400 rows does not fix the capacity to within that last gain. The difference between 10 and 40 nodes scored on the same rows may scatter less; that was not computed.

## Beside a real junction

The parameters are round values in the rough regime of a CoFeB/MgO junction. The resistance–area product of 2 Ω µm² is low, as suits an oscillator; the bias of 51 mV is modest and corresponds to 2.5 MA/cm² at the conductance for $m=0$, which is used in the estimates below. The peak barrier field is 0.71 MV/cm, well below a rough breakdown scale of 10 MV/cm.

The estimates take a conductance $G_0(1+P^2m)$ with $P=0.6$ and a 1 nm barrier. The capacities in this text use $m$ as the feature, so the measured current must be divided by the applied voltage before the regression. The raw current, proportional to $(1+\varepsilon u)(1+P^2m)$, contains the present input directly and modulates the stored state with it. A linear readout of it, with the 20 GHz noise described next, has $C_0\approx1$ but totals of only about 1.47 for 10 nodes and 1.57 for 40.

Two omissions can be converted into capacity by the linear theory, with all other settings fixed. Thermal and shot noise of the junction, in a 20 GHz readout bandwidth, equals an error of 0.018 in $m$ per node and lowers the 40-node capacity from 1.78 to 1.74. This uses the noise at the mid-range voltage. With its variance averaged over the input range, and independent errors at the nodes, the capacity is 1.73 for 40 nodes; for 10 nodes it is 1.65 at the same bandwidth, but 1.72 if the noise variance is scaled to a 5 GHz bandwidth with the signal left unfiltered. A filter that also averages the signal, a 100 ps window or a single pole of the same noise bandwidth, gives 1.73. With this noise, slower sampling costs at most about 0.01 if the readout is filtered to match, and 0.08 if it is not. Joule heating, if heat left through oxide alone, would be 36 K and lower it to 1.75; metal leads would reduce the heating.

The Oersted field at the disk edge is 0.80 mT. Even applied uniformly in the plane, it would modulate $m$ by about 0.003, against a thermal spread of 0.023. Driving by current instead of voltage would change the torque, relative to its value at mid-range, by about 6% in opposite directions at the two ends of the input range; the effect on capacity was not computed. At $m=0.5$ the conductance is 18% higher than at $m=0$. This raises the heating estimate to 42 K and the Oersted field to 0.94 mT, and lowers the capacities quoted in this section by less than 0.02.

The weakest assumption is uniform magnetization. The exchange field opposing the first nonuniform mode is about 41 mT, much less than the easy-plane field $B_Mq_0=250$ mT. Such modes could add noise or further stored states, and this model cannot say how far they would move the capacity. A micromagnetic simulation can replace the scalar equation; the score, folds and surrogate test remain unchanged.

## Failure modes

- **Too many nodes.** When $p$ reaches $M$ with full rank, the fit interpolates every target. The in-sample score then averages 1 per delay, or 21 here, whatever the device remembers.
- **Short washout.** Here the initial state has decayed by $a^{20}\approx2\times10^{-6}$. Near $q=0.7$ relaxation is slower and the factor is about $10^{-4}$. Operation closer to $|q|=1$ needs a longer washout, since $\Gamma\to0$ there.
- **Selection on test records.** Choosing $N$, the penalty or the largest delay by the held-out score voids the lower bound. Such choices belong in the inner folds.
- **Correlated inputs.** Delayed targets then share information, and the sum of $C_k$ no longer counts separate memories. The trace formula and the null floors also assume independent inputs.

The figures of the worked example are in the numerical output below.

## Table of computed values

```
alpha 0.01, B_M 0.5 T, M_s 1000 kA/m, T 300 K
diameter 100 nm, thickness 2 nm
q0 0.5, eps 0.4, hold 1.0 ns, polarization 0.6
RA 2.0 ohm um2, barrier 1.0 nm
washout 20 inputs, delays 0 to 20, rows per set 400
records per set 10, sets 50, reference rows 120000
lambda 0.8803 1/ns, Gamma 0.6603 1/ns
relaxation time 1.515 ns, a = exp(-Gamma hold) 0.5167
precession frequency 7.01 GHz
D 4.643e-04 1/ns, thermal variance of m 5.274e-04
thermal std of m 0.0230, drive variance S 0.01333
3D minus scalar m, largest difference 1.9e-10
3D thermal ensemble: mean m 0.5003, variance 5.216e-04
N=2: MC linear theory 1.569, small-signal run 1.565
N=2: MC reference at working drive 1.569
N=2: mean MC in-sample 1.684 +- 0.015
N=2: mean MC OLS cross-validated 1.370 +- 0.016
N=2: mean MC nested ridge 1.466 +- 0.014
N=2: surrogate in-sample 0.178, formula 0.158
N=2: surrogate OLS CV -0.183, formula -0.200
N=2: surrogate nested ridge -0.0682
N=10: MC linear theory 1.757, small-signal run 1.754
N=10: MC reference at working drive 1.758
N=10: mean MC in-sample 2.251 +- 0.018
N=10: mean MC OLS cross-validated 1.047 +- 0.017
N=10: mean MC nested ridge 1.624 +- 0.014
N=10: surrogate in-sample 0.608, formula 0.578
N=10: surrogate OLS CV -0.724, formula -0.751
N=10: surrogate nested ridge -0.1003
N=40: MC linear theory 1.777, small-signal run 1.771
N=40: MC reference at working drive 1.775
N=40: mean MC in-sample 3.710 +- 0.026
N=40: mean MC OLS cross-validated -1.095 +- 0.030
N=40: mean MC nested ridge 1.640 +- 0.014
N=40: surrogate in-sample 2.184, formula 2.152
N=40: surrogate OLS CV -3.095, formula -3.099
N=40: surrogate nested ridge -0.1044
N=40 by delay: theory, reference, in-sample, nested ridge
k=0: 0.8906 0.8883 0.8906 0.8736
k=1: 0.6496 0.6475 0.6749 0.6295
k=2: 0.1734 0.1741 0.2584 0.1664
k=3: 0.0463 0.0483 0.1507 0.0362
k=4: 0.0124 0.0134 0.1128 0.0004
k=5: 0.0033 0.0038 0.1054 -0.0049
N=40 mean per delay, k=10-20: in-sample 0.1014, nested -0.0041
first set, N=40: in-sample 3.768, nested 1.748
set-to-set std of nested MC, N=40: 0.099
J0 2.532 MA/cm2, V0 50.6 mV, I0 198.9 uA
peak barrier field 0.709 MV/cm
electrical noise as std of m 0.0182, linear MC 1.737
oxide-only heating 36.0 K, linear MC when hot 1.753
Oersted edge field 0.795 mT, ripple bound of m 0.0028
torque change if current driven 6.1 percent
exchange field of first nonuniform mode 40.7 mT
```
